# A one-third-power bound on time-averaged coarsening of slope-selecting mounds, part 2

A growing film has height $h(\mathbf x,t)$ in the frame that rises with the mean height:

$$h_t=-\nabla\cdot\Big[\nu\Big(1-\frac{|\nabla h|^2}{m^2}\Big)\nabla h\Big]-K\,\Delta^2h . \tag{2}$$

The first bracket is a surface current, uphill below the selected slope $m$; the constant $K$ sets the smoothing. In units $\xi=\sqrt{K/\nu}$, $\tau=K/\nu^2$ and $m\xi$ for length, time and height, $h=m\xi u$ and

$$u_t=-\nabla\cdot\big[(1-|\nabla u|^2)\nabla u\big]-\Delta^2u . \tag{3}$$

Angle brackets are means over the periodic cell, $\langle u\rangle=0$, $W=\langle u^2\rangle^{1/2}$, $s=|\nabla u|^2$ and $E=\langle\frac12(\Delta u)^2+\frac14(1-s)^2\rangle$. The clock starts when $E\le1/5$, with $W=W_0$. The aim is to prove, for $T\ge2W_0^3/c$,

$$\frac1T\int_0^T E^2\,dt\;\ge\;\Big(\frac{c^4}{16}\Big)^{1/3}T^{-2/3}. \tag{1}$$

Already proved, for every smooth periodic surface with $E\le1/5$:

$$E\,W\ge c=\tfrac1{40}. \tag{5}$$

From $E=1/400$ to $1/5$ this follows from

$$EW\ge\sqrt{E/2}\,\big(1-2\sqrt E\big). \tag{7}$$

Below $1/400$ a Fourier argument is used. Let $z=u_x+iu_y$, $\partial=\frac12(\partial_x-i\partial_y)$, $\bar\partial=\frac12(\partial_x+i\partial_y)$, $q=\partial\bar z$, $A=a(s)\bar z$, $C=b(s)\bar z^3$ and $g=\partial A+\bar\partial C$, with

$$a=1-\frac s2,\quad b=\frac16\quad(s\le1);\qquad a=\frac1{2s},\quad b=\frac1{2s^2}-\frac1{3s^3}\quad(s\ge1). \tag{10}$$

Then

$$g=(1-s)\,q\quad(s\le1),\qquad g=-\frac{s-1}{s^4}\,\bar z^4\bar q\quad(s\ge1). \tag{11}$$

Hats denote Fourier coefficients at wave vector $k=k_1+ik_2$. Weights $\kappa^2/(|k|^2+\kappa^2)$ and $|k|^2/(|k|^2+\kappa^2)$ split $\langle|A|^2-|C|^2\rangle=\sum_k(|\hat A|^2-|\hat C|^2)$ into a low and a high part:

$$\text{high part}=\mathrm{Re}\,\langle-2ig\,\bar\varphi\rangle\le2\langle|g|\rangle\max|\varphi|,\qquad \hat\varphi=\frac{\bar k\hat A-k\hat C}{|k|^2+\kappa^2}. \tag{17}$$

The high part is at most $\pi ME/(\sqrt2\,\kappa)$, where $M=0.780$ is the sum of the largest values of $|A|$ and $|C|$. With $\kappa=2x/W$ the Fourier bound is

$$EW\ge\frac{2\sqrt2}{\pi M}\,x\Big[\tfrac29-\tfrac23\sqrt E-(x+\sqrt E)^2\Big], \tag{18}$$

and the proof takes $x=\frac14$.

## The time average, its limits and an example

The scaled height $u$ has zero mean and obeys $u_t=-\nabla\cdot[(1-|\nabla u|^2)\nabla u]-\Delta^2u$ on a periodic cell. Its rms value is $W$, its energy per area is $E=\langle\frac12(\Delta u)^2+\frac14(1-|\nabla u|^2)^2\rangle$, and the units of length, time and height are $\xi=\sqrt{K/\nu}$, $\tau=K/\nu^2$ and $m\xi$. The first half showed that $EW\ge c=1/40$ for every smooth surface with $E\le1/5$. The equation of motion now enters.

Differentiate $E$ in time. With $s=|\nabla u|^2$ and $s_t=2\nabla u\cdot\nabla u_t$,

$$\dot E=\big\langle\Delta u\,\Delta u_t-(1-s)\nabla u\cdot\nabla u_t\big\rangle
=\big\langle u_t\{\Delta^2u+\nabla\cdot[(1-s)\nabla u]\}\big\rangle=-\langle u_t^2\rangle . \tag{19}$$

The second form follows by integration by parts on the periodic cell, and the brace is $-u_t$ by the equation of motion. The energy never increases, so once it is below $1/5$ it stays there and $EW\ge c$ holds from then on; in particular $E$ and $W$ remain positive. The rms height obeys $W\dot W=\langle uu_t\rangle\le W\langle u_t^2\rangle^{1/2}$, hence

$$\dot W\le\sqrt{-\dot E}. \tag{20}$$

Mounds can grow in height only at the expense of energy, and by (5) a low energy requires a large height. These two facts limit the rate of coarsening.

Let $F(T)=\int_0^TE^2dt$. Integrate (20), write $\sqrt{-\dot E}=E\cdot\sqrt{-\dot E}/E$ and apply the Cauchy-Schwarz inequality:

$$W(T)-W_0\le\Big(\int_0^TE^2dt\Big)^{1/2}\Big(\int_0^T\frac{-\dot E}{E^2}dt\Big)^{1/2}
=\sqrt{F}\Big(\frac1{E(T)}-\frac1{E(0)}\Big)^{1/2}\le\sqrt{\frac{F}{E}} . \tag{21}$$

Multiplication by $E$ and use of $EW\ge c$ give

$$c\le W_0E+\sqrt{FE}. \tag{22}$$

At least one of the two terms on the right is no smaller than $c/2$. Either $E\ge c/(2W_0)$ or $E\ge c^2/(4F)$, so

$$\frac{dF}{dT}=E^2\ge\min\Big[\frac{c^2}{4W_0^2},\ \frac{c^4}{16F^2}\Big]. \tag{23}$$

The first entry is the smaller one while $F\le F_1=cW_0/2$. The value $F_1$ is therefore reached at a time $T_1$ no later than

$$t_1=\frac{F_1}{c^2/(4W_0^2)}=\frac{2W_0^3}{c}.$$

After $T_1$ the second entry applies, and $d(F^3)/dT=3F^2\,dF/dT\ge3c^4/16$. Note that $F_1^3=c^3W_0^3/8=c^4t_1/16$. For $T\ge t_1\ge T_1$,

$$F^3\ge\frac{c^4t_1}{16}+\frac{3c^4}{16}(T-t_1)=\frac{c^4}{16}(3T-2t_1)\ge\frac{c^4T}{16}. \tag{24}$$

The cube root divided by $T$ is the result (1). With $c=1/40$ the square root of the time average satisfies

$$E_{\rm rms}\equiv\Big(\frac1T\int_0^TE^2dt\Big)^{1/2}\ge\Big(\frac{c^2}4\Big)^{1/3}T^{-1/3}=0.0539\,T^{-1/3}, \tag{25}$$

where rms refers to the average over time. In physical units, since $\xi\tau^{-1/3}=(K\nu)^{1/6}$,

$$\frac{\xi}{E_{\rm rms}}\le18.6\,(K\nu)^{1/6}\,T^{1/3}. \tag{26}$$

The selected slope $m$ does not appear on the right side of this bound. It does enter the waiting time $t_1$, which for a given initial height in physical units is proportional to $m^{-3}$. The coefficients enter it weakly: doubling $\nu$ at fixed $K$ and $T$ raises the right side by the factor $2^{1/6}$, or 12 %.

The initial height enters through the waiting time $t_1$. A rough initial surface may already contain large mounds, and no law that starts from zero length could hold for it at once. The bound is also one-sided. A surface that stops evolving at some $E\le1/5$ satisfies it, and so does one that coarsens with a smaller power. It concerns the average and not each instant, because a long rest at large $E$ keeps the average high even if a fast drop follows. For single instants the same ingredients give weaker limits: (20) and the Cauchy-Schwarz inequality yield $W\le W_0+\sqrt{E(0)\,t}$, and with (5) this gives $E\ge c/(W_0+\sqrt{E(0)\,t})$.

The two inequalities used here cannot by themselves give a smaller power. Suppose both hold as equalities, $E=c/W$ and $\dot W^2=-\dot E$. Then $-\dot E=c\dot W/W^2$, hence $\dot W=c/W^2$, and

$$W^3=W_0^3+3ct,\qquad E=c\,(W_0^3+3ct)^{-1/3}.$$

This path has $E\propto t^{-1/3}$ at late times. Its integral $F$ is $c\,(W-W_0)$, which tends to $(3c^4T)^{1/3}$ and exceeds the bound (24) by the factor $48^{1/3}=3.6$. Whether a solution of the growth equation follows such a path is a separate question. The same reasoning shows why (7) alone is not enough. At small $E$ the elementary inequality (7) gives $W\sqrt{2E}\ge1$ to leading order, or $E\ge1/(2W^2)$. With equality, $\dot W^2=\dot W/W^3$, so $W\propto t^{1/4}$ and $E\propto t^{-1/2}$. That inequality alone would leave room for a length $1/E$ that grows as $t^{1/2}$.

Two simple surfaces show what $E$ measures and limit how far $c$ could be raised. The first is a roof pattern, invariant in $y$, with slopes $\pm1$ and period $\lambda$ in $x$. Across a ridge the slope $p(x)$ runs between $1$ and $-1$, and the energy per length of ridge is

$$\int\Big[\tfrac12p'^2+\tfrac14(1-p^2)^2\Big]dx\ \ge\ \frac1{\sqrt2}\int_{-1}^1(1-p^2)\,dp=\frac{2\sqrt2}3 ,$$

with equality for $|p'|=(1-p^2)/\sqrt2$. A period contains one ridge and one valley, so $E=4\sqrt2/(3\lambda)$. The height is a triangular wave of amplitude $\lambda/4$, with $W=\lambda/(4\sqrt3)$. These expressions hold when the period is much longer than the width of a ridge. In that limit the product is $EW=\sqrt6/9=0.272$, independent of $\lambda$.

The second surface consists of square pyramids, $u=f(x)+f(y)$, where $f'$ switches between $\pm1/\sqrt2$, so that the total slope on the facets is one. Let $p=f'(x)$, $r=f'(y)$, $P=\frac12-p^2$ and $Q=\frac12-r^2$. Then $1-s=P+Q$ and

$$\tfrac14(1-s)^2=\tfrac14P^2+\tfrac14Q^2+\tfrac12PQ .$$

The term $\langle p'r'\rangle$ from $\frac12(\Delta u)^2$ vanishes, because $p'$ and $r'$ depend on different coordinates and each has zero mean. Give each ridge the profile $|p'|=P/\sqrt2$, which means $p=\pm\tanh(x/2)/\sqrt2$. Its energy per length is $\frac1{\sqrt2}\int P\,dp=\frac13$. Two families with two lines per period contribute $4/(3\lambda)$. Where ridges cross, the product term adds energy: $\int P\,dx=2$ per line, hence $\langle P\rangle=\langle Q\rangle=4/\lambda$, and

$$E=\frac4{3\lambda}+\frac8{\lambda^2}. \tag{27}$$

The rms height is again $\lambda/(4\sqrt3)$ for large $\lambda$, and $EW$ tends to $1/(3\sqrt3)=0.192$. At $\lambda=640$ direct evaluation gives $E=0.002103$, as does (27), and $EW=0.194$. The proved constant $1/40$ is smaller than this by a factor of about 8. Other surfaces with $E\le1/5$ have smaller products. For example, $u=a(\cos kx+\cos ky)$ with $k^2=3/8$ and $a^2=8/15$ has $E=1/5$, $W=0.730$ and $EW=0.146$, so $c$ could be raised by less than a factor of 6.

Both surfaces, the roof at $\lambda=1024$ and the pyramids at $\lambda=640$, have $E<1/400$, the range in which the proof uses the Fourier argument. With $\kappa=1/(2W)$, which is the choice $x=\frac14$, the high part of the roof is $0.179$ against its bound $0.943$; for the pyramids it is $0.181$ against $0.673$. The same high parts are obtained from $g$ through (17), to the four decimals printed. Identity (11) was also tested by finite differences at points with slopes on both sides of one, with a largest deviation of $1.7\times10^{-10}$.

For an example in laboratory units take rough values in the regime of Fe(001) grown on itself near room temperature: $\nu=0.1\ \mathrm{nm^2/s}$, $K=0.1\ \mathrm{nm^4/s}$, $m=0.25$ and a growth rate $R=0.01\ \mathrm{nm/s}$. They give $\xi=1\ \mathrm{nm}$, $\tau=10\ \mathrm s$ and a height unit of $0.25\ \mathrm{nm}$. A small ripple of wave number $k$ on the flat surface grows at the rate $\nu k^2-Kk^4$, which is largest at $k^2=\nu/(2K)$. The first mounds therefore have a spacing near $2\pi\sqrt2\,\xi=8.9\ \mathrm{nm}$.

Equation (3) was solved numerically from one random, nearly flat surface on a cell of $60\times60\ \mathrm{nm^2}$. At the start $E=0.250$ and $W=0.050$, so $EW=0.0125$ lies below $1/40$; this is the nearly flat case that the condition $E\le1/5$ excludes. Over the whole run the energy fell by $0.1614$, and the time integral of $\langle u_t^2\rangle$ is also $0.1614$, in agreement with (19). The energy reached $1/5$ after $20.9\,\tau$. With the clock started there, the run gave

| $t/\tau$ | $E$ | $W$ | $EW$ |
|---:|---:|---:|---:|
| 0 | 0.200 | 0.87 | 0.174 |
| 30 | 0.166 | 1.27 | 0.211 |
| 100 | 0.133 | 1.71 | 0.227 |
| 360 | 0.089 | 2.64 | 0.236 |

The largest slope in this period was $1.10$, above the selected value. Slopes beyond one thus do occur, and the forms of $a$ and $b$ for $s\ge1$ are needed. Between $t=100\,\tau$ and $360\,\tau$ the energy falls with the mean power $\ln(0.133/0.089)/\ln3.6=0.31$. If time is counted from the start of the run instead, $20.9\,\tau$ earlier, the same energies give $0.35$. One run over so short an interval does not determine an exponent.

The waiting time is $2W_0^3/c=80\times0.871^3=53\,\tau$, or about $530\ \mathrm s$. For one hour, $T=360\,\tau$, the integral of $E^2$ is $5.48\,\tau$, so $E_{\rm rms}=\sqrt{5.48/360}=0.123$. The lower bound (25) is $0.0539/360^{1/3}=0.0076$. In terms of length, $\xi/E_{\rm rms}$ is $8.1\ \mathrm{nm}$ in the run and may be at most $132\ \mathrm{nm}$. Converted with (27) into a pyramid period, these become $15\ \mathrm{nm}$ and $182\ \mathrm{nm}$. Formula (27) assumes well-separated ridges, which fails at $15\ \mathrm{nm}$: pyramids $f(x)+f(y)$ with the profile of lowest energy have $E=0.123$ at a period of about $13.5\ \mathrm{nm}$. Either value is a label for the energy more than a measured spacing. The bound holds with a wide margin; it restricts the growth law and does not predict the mound size.

In this example $E$ stays far above $1/400$, so the elementary inequality (7) would suffice for the hour considered. In fact (7) alone gives $EW\ge1/40$ down to $E=0.00147$, which by (27) corresponds to a pyramid period of about $915\,\xi$, here $915\ \mathrm{nm}$; the proof changes method earlier, at the round value $1/400$. Below $E=0.00147$ inequality (7) no longer suffices. The Fourier argument covers all smaller energies, and in this proof it is what makes the one-third power hold for arbitrarily long times.

Real Fe(001) departs from the model in several ways, and the sizes can be estimated from the same numbers. The crystal has fourfold symmetry, whereas (2) is isotropic. The spacing of atomic rows differs by the factor $1.41$ between the two main step directions, so for a given number of rows per terrace the slope depends on direction. This is not a small effect, and it changes the energy function itself. Next, real hills and valleys are not equivalent. On a weakly inclined surface of slope $\theta$ and layer height $a_0=0.144\ \mathrm{nm}$, atoms that land within a length $\ell$ of a step, a fraction $\ell\theta/a_0$ of all, move uphill by $\ell/2$ on average. This gives the current $R\ell^2\theta/(2a_0)$, so $\nu=R\ell^2/(2a_0)$ and $\ell=1.7\ \mathrm{nm}$. The estimate requires terraces wider than $\ell$, that is, slopes below $a_0/\ell=0.085$. At the selected slope the terraces are only $0.57\ \mathrm{nm}$ wide, so the slope dependence of the current in (2) is an assumption there and does not follow from this picture. The number of mobile atoms per area on a terrace of width $\ell$ with one blocked edge, multiplied by their diffusivity and by the volume per atom, averages $R\ell^2/3$. Its variation over a distance $\xi$ drives a current of about $R\ell^2/(3\xi)$, which is $0.38\,\nu m$. The uphill current in (2) is largest at slope $m/\sqrt3$, where it equals $2\nu m/(3\sqrt3)=0.385\,\nu m$. By this estimate the neglected current is as large as the one the model keeps. Random arrival of atoms produces, on an area $\xi^2$ during $\tau$, a height fluctuation of $0.14$ of the height unit. Finally, one atomic layer is $0.22$ of the rms height at the end of the run, so the continuum description is coarse.

These effects bear on the two parts of the proof differently. Inequality (5) concerns the shape of a smooth surface and holds whatever moves it. The relation $\dot E=-\langle u_t^2\rangle$ belongs to equation (3) and is in general lost when noise or the hill-valley asymmetry is added. The asymmetric current is comparable in size to the uphill current and differs from it in form, so it cannot be absorbed into a changed value of $\nu$. Whether a bound like (26) survives it is not shown here. The inequality is established for the isotropic, noise-free model, and for a real film it serves as a reference. Further values are in the numerical output.

## Computed values

```
identity error, finite differences: 1.7e-10
sup|A| = 0.54433, sup|C| = 0.23570, M = 0.78003
|A|^2-|C|^2 at unit slope: 0.222222
kernel gradient norm times kappa: 1.570796
Fourier bound on E*W at E=0, x=1/4: 0.04609
Fourier bound on E*W at E=1/400: 0.02853
elementary bound on E*W at E=1/400: 0.03182
elementary bound on E*W at E=1/5: 0.03339
c used: 0.0250
roof: period 1024 xi, E 0.001841, W 147.796, E*W 0.2722
  low part 0.0428, high part 0.1794, from g 0.1794, cap 0.9432
pyramid: period 640 xi, E 0.002103, W 92.358, E*W 0.1942
  low part 0.0436, high part 0.1810, from g 0.1810, cap 0.6731
pyramid energy formula with crossings: 0.002103
run: cell 60 xi, grid 72x72, time step 0.04 tau
near-flat start: E 0.2500, W 0.0500, E*W 0.0125
energy lost 0.16144, time integral of <u_t^2> 0.16144
clock starts at 20.92 tau: E 0.1999, W0 0.8709
time/tau     E        W       E*W
      0  0.19993  0.8709  0.1741
     10  0.18629  1.0391  0.1936
     30  0.16570  1.2719  0.2108
    100  0.13291  1.7064  0.2268
    200  0.10950  2.1499  0.2354
    360  0.08922  2.6436  0.2359
smallest E*W after clock start: 0.1741
largest |grad u| after clock start: 1.1012
waiting time 2 W0^3/c: 52.83 tau = 528 s
integral of E^2 in run: 5.4762 tau; bound 0.0206 tau
prefactor of rms-E bound: 0.05386
prefactor of 1/E bound: 18.566
extremal path: power of E -0.3332, integral/bound 3.434
nu 0.1 nm^2/s, K 0.1 nm^4/s, slope 0.25, growth 0.01 nm/s
xi 1.000 nm, tau 10.00 s, height unit 0.250 nm
fastest-growing wavelength: 8.89 nm
coarsening time 3600 s, film added 36.0 nm
rms-in-time E: run 0.12334, lower bound 0.00757
equivalent pyramid spacing: run 15.1 nm, upper bound 181.9 nm
rms height: start 0.218 nm, end 0.661 nm
lattice constant (rough) 0.287 nm, layer height 0.1435 nm
terrace length implied by nu: 1.69 nm
neglected: noise height on xi^2 in tau / height unit 0.138
neglected: up-down asymmetric / uphill current 0.383
neglected: row-spacing ratio of two step directions 1.414
neglected: layer height / final rms height 0.217
```
